# The built-in-field enhancement of donor diffusion

**Q.** Donors implanted in a semiconductor diffuse down their concentration gradient when the crystal is heated. I am told that an electric field helps them along. Nobody applies a voltage in an annealing furnace, so where does a field come from?

**A.** From the electrons the donors have released. Take one donor species of concentration \(C(x)\), fully ionized, each ion carrying charge \(+q\), and no other dopant. Its electrons are far more mobile than the ions and spread out of the doped region. They leave a slight positive charge behind, and the resulting field pulls them back. The same field pushes the positive ions outward, the way they were already diffusing.

To turn this into a flux, let \(J\) be the number of donors crossing unit area per unit time, positive towards \(+x\). Diffusion and drift add:

\[
J=-D\frac{dC}{dx}+\mu C E,\qquad E=-\frac{d\psi}{dx}.
\]

Here \(D\) is the donor diffusivity, \(\mu\) its mobility and \(\psi\) the electrostatic potential.

**Q.** That brings in a second unknown coefficient, \(\mu\).

**A.** Equilibrium fixes it. Dilute ions left to settle in a static potential follow the Boltzmann law \(C\propto e^{-\psi/V_T}\), with \(V_T=kT/q\) and a uniform temperature \(T\). Differentiation gives \(dC/dx=CE/V_T\). The flux must then vanish:

\[
0=-D\frac{CE}{V_T}+\mu CE\quad\Rightarrow\quad \mu=\frac{D}{V_T}.
\]

This is the Einstein relation, and the flux becomes

\[
J=-D\left(\frac{dC}{dx}-\frac{CE}{V_T}\right).
\]

It assumes drift linear in the field, so the energy \(qE\) times one atomic jump must be small compared with \(kT\).

**Q.** You still need \(E\). During an anneal the donors are moving, so the system is not in equilibrium. What entitles you to an equilibrium field?

**A.** The speed of the carriers. Let \(n\) and \(p\) be the electron and hole concentrations, with diffusivities \(D_n\) and \(D_p\). Electrons drift against the field and holes along it:

\[
J_n=-D_n\left(\frac{dn}{dx}+\frac{nE}{V_T}\right),\qquad
J_p=-D_p\left(\frac{dp}{dx}-\frac{pE}{V_T}\right).
\]

No electrode feeds the crystal, and the charge distribution changes negligibly slowly, so the total electric current is zero: \(J+J_p-J_n=0\). Assume also that generation and recombination keep \(np=n_i^2\), where \(n_i\) is the intrinsic carrier concentration. Then \(p=n_i^2/n\) and \(dp/dx=-(p/n)\,dn/dx\). Inserting the three fluxes and collecting the terms with \(E\) gives

\[
\frac{E}{V_T}\left(DC+D_pp+D_nn\right)
=D\frac{dC}{dx}-\left(D_pp+D_nn\right)\frac1n\frac{dn}{dx}.
\]

When \(D\) is negligible beside the carrier diffusivities, the terms with \(D\) drop out and the common factor cancels:

\[
\frac{E}{V_T}=-\frac1n\frac{dn}{dx}=-\frac{d\ln n}{dx}.
\]

This is the condition of a flat Fermi level. Integrated, with \(\psi=0\) where \(n=n_i\), it reads \(n=n_ie^{\psi/V_T}\), the Boltzmann law for electrons.

**Q.** Is the difference in speed really essential, or only convenient?

**A.** Essential. Suppose all three species had the same diffusivity \(D\). The right side of the current equation would be \(D(dC/dx+dp/dx-dn/dx)\), which vanishes in a neutral crystal, where \(n=p+C\). There would be no field and no enhancement. For phosphorus in silicon near 1000 °C, with a rough electron mobility of 50 cm²/Vs, the donor diffusivity is about \(2\times10^{-15}\) of the electron diffusivity, so dropping \(D\) is safe.

Putting the field into the donor flux gives

\[
J=-D\left(\frac{dC}{dx}+C\frac{d\ln n}{dx}\right)
=-hD\frac{dC}{dx},\qquad h=1+C\frac{d\ln n}{dC}.
\]

The last form uses the chain rule, which requires \(n\) to depend on position only through the local \(C\).

**Q.** You just used neutrality to argue the field away for equal speeds. If the crystal is neutral, how can it contain a field at all?

**A.** Neutrality is approximate. Poisson's equation, with permittivity \(\varepsilon\), says

\[
\frac{d^2\psi}{dx^2}=-\frac{q}{\varepsilon}(C+p-n).
\]

Write \(\varphi=\psi/V_T\). The net charge, as a fraction of \(n+p\), is

\[
\frac{C+p-n}{n+p}=-\lambda^2\frac{d^2\varphi}{dx^2},\qquad
\lambda^2=\frac{\varepsilon V_T}{q(n+p)},
\]

where \(\lambda\) is the local Debye length. If the profile varies over a width \(w\) much larger than \(\lambda\), the fraction is of order \((\lambda/w)^2\).

For example, take a Gaussian profile of standard deviation \(\sigma=50\) nm with a heavily doped peak. There \(n\approx C\), so \(\varphi\approx\ln(C/n_i)\) and \(d^2\varphi/dx^2\approx-1/\sigma^2\). With \(\lambda=0.83\) nm the uncovered charge at the peak is about \((0.83/50)^2\approx3\times10^{-4}\) of the carrier concentration. Such a small imbalance hardly matters when we count carriers, yet charge of this kind, positive out to about \(1.6\sigma\) for a peak of \(10n_i\) and negative in the tail beyond, supports the whole field. We may therefore set \(n=p+C\) to find \(n\), but must not conclude that \(E=0\).

**Q.** Then find \(n\), without skipping the choice of root.

**A.** Replace \(p\) by \(n_i^2/n\) in \(n=p+C\) and multiply by \(n\):

\[
n^2-Cn-n_i^2=0,\qquad n=\frac{C\pm S}{2},\qquad S=\sqrt{C^2+4n_i^2}.
\]

Because \(S>C\), the minus sign would make \(n\) negative, so the plus sign holds. Since \(dS/dC=C/S\),

\[
\frac{dn}{dC}=\frac12\left(1+\frac CS\right)=\frac{S+C}{2S}=\frac nS .
\]

Dividing by \(n\) gives \(d\ln n/dC=1/S\), and therefore

\[
h=1+\frac{C}{\sqrt{C^2+4n_i^2}} .
\]

**Q.** Show me that this rises all the way, and tell me where it starts and ends.

**A.** Differentiate the second term, again with \(dS/dC=C/S\):

\[
\frac{dh}{dC}=\frac1S-\frac{C^2}{S^3}=\frac{S^2-C^2}{S^3}
=\frac{4n_i^2}{(C^2+4n_i^2)^{3/2}}>0 .
\]

So \(h\) grows strictly with doping at fixed temperature. For \(C\ll n_i\), \(S\approx2n_i\). For \(C\gg n_i\), \(C/S=(1+4n_i^2/C^2)^{-1/2}\approx1-2n_i^2/C^2\). Hence

\[
h\approx1+\frac{C}{2n_i}\quad(C\ll n_i),\qquad
h\approx2-\frac{2n_i^2}{C^2}\quad(C\gg n_i).
\]

The factor tends to one in the first limit and to two in the second. Since \(0<C/S<1\), it reaches neither at a finite, positive concentration. The midpoint \(h=3/2\) needs \(2C=S\), or \(4C^2=C^2+4n_i^2\), so \(C=2n_i/\sqrt3\approx1.15\,n_i\). At \(C/n_i=0.1\), 1 and 10 the values are 1.05, 1.45 and 1.98.

**Q.** The algebra gives two. What does two mean physically?

**A.** At high doping practically every electron comes from a donor, so \(n\approx C\) and \(E/V_T\approx-(dC/dx)/C\). The drift flux \(DCE/V_T\) is then \(-D\,dC/dx\), equal to the diffusion flux. At low doping the electrons are mostly thermal, their concentration is nearly uniform, and the field is too weak to matter. What counts is \(C/n_i\), not \(C\) alone. Heating raises \(n_i\), so at fixed \(C\) it lowers \(h\), although it raises \(D\).

There is also a compact form. Since \((C/S)\,dC/dx=dS/dx\),

\[
h\frac{dC}{dx}=\frac{d(C+S)}{dx}=2\frac{dn}{dx},\qquad J=-2D\frac{dn}{dx}.
\]

The 2 here does not mean that the flux is always doubled. At low doping \(n\approx n_i+C/2\), and the expression returns \(-D\,dC/dx\).

**Q.** Dopants in silicon move with the help of vacancies or interstitials, and those can be charged. A donor paired with a singly negative defect is neutral. Surely the field cannot push it, so \(h\) must be wrong for that share of the flux.

**A.** The field does not push that pair, but \(h\) survives. Consider a pair made of the donor and a defect of charge \(-jq\). Its total charge is \((1-j)q\). Assume that the neutral defects are uniform, that all reactions are in local equilibrium, and that pairs are a small part of the donors. The charged defects then have a concentration proportional to \((n/n_i)^j\), and mass action gives the pair concentration \(c_j=K_jC(n/n_i)^j\) with a constant \(K_j\). Let \(d_j\) be the pair's diffusivity. Its flux is

\[
J_j=-d_j\left[\frac{dc_j}{dx}+(1-j)c_j\frac{d\ln n}{dx}\right].
\]

The product rule gives

\[
\frac{dc_j}{dx}=K_j\left(\frac n{n_i}\right)^j
\left[\frac{dC}{dx}+jC\frac{d\ln n}{dx}\right].
\]

The \(j\) from the gradient cancels the \(-j\) from the charge:

\[
J_j=-D_j\left(\frac n{n_i}\right)^j
\left[\frac{dC}{dx}+C\frac{d\ln n}{dx}\right]
=-D_j\left(\frac n{n_i}\right)^j h\frac{dC}{dx},\qquad D_j=d_jK_j .
\]

For the neutral pair, \(j=1\), the extra push comes from there being more charged defects, and so more pairs, where \(n\) is high. Summing over \(j\) replaces \(D\) by \(D(n)=\sum_jD_j(n/n_i)^j\). The factor \(h\) is unchanged, but the total flux can now rise with doping by much more than a factor of two.

**Q.** And if the wafer already contains acceptors? You excluded them at the start.

**A.** Then the ceiling of two can fail. Let fixed, ionized acceptors have a uniform concentration \(A\). Neutrality becomes \(n-p=C-A\), so \(C-A\) takes the place of \(C\) in the equation for \(n\). Because \(A\) is uniform, \(d(C-A)=dC\), and

\[
h=1+\frac{C}{\sqrt{(C-A)^2+4n_i^2}} .
\]

Where \(C=A\), this is \(1+C/(2n_i)\), which exceeds two once \(C>2n_i\). Compensation leaves few carriers, so the same change in \(C\) alters \(\ln n\) more strongly. Exact compensation is not needed: \(h>2\) means \(C^2>(C-A)^2+4n_i^2\), or \(C>(A^2+4n_i^2)/(2A)\), which any \(A>0\) allows at high enough \(C\). With acceptors present \(h\) still exceeds one, but the ceiling of two is lost.

**Q.** Let me see numbers for something a process engineer would recognize.

**A.** Take rough, round parameters in the regime of phosphorus in silicon at 1000 °C: \(n_i=10^{19}\) cm⁻³, \(D=10^{-14}\) cm²/s, relative permittivity 11.7 and \(V_T=0.1097\) V. The implanted profile is a buried Gaussian with peak \(10^{20}\) cm⁻³ and \(\sigma=50\) nm.

Look at the point 50 nm to the right of the peak before the anneal. There \(C=6.065\times10^{19}\) cm⁻³, \(dC/dx=-1.213\times10^{25}\) cm⁻⁴ and \(n=6.226\times10^{19}\) cm⁻³. From \(n=(C+S)/2\) we get \(S=2n-C=6.387\times10^{19}\) cm⁻³. The field is

\[
E=-\frac{V_T}{S}\frac{dC}{dx}
=\frac{0.1097\times1.213\times10^{25}}{6.387\times10^{19}}\ \text{V/cm}
\approx20.8\ \text{kV/cm},
\]

pointing outward. The two parts of the flux are

\[
-D\frac{dC}{dx}=1.213\times10^{11}\ \text{cm}^{-2}\text{s}^{-1},
\]

\[
\frac{DCE}{V_T}
=\frac{10^{-14}\times6.065\times10^{19}\times2.084\times10^{4}}{0.1097}
=1.152\times10^{11}\ \text{cm}^{-2}\text{s}^{-1}.
\]

Their sum is \(2.365\times10^{11}\) cm⁻²s⁻¹, which is 1.95 times the diffusion flux alone. Over a rough jump length of 0.235 nm this field supplies only 0.0045 \(kT\), so linear drift is justified here.

**Q.** That is one point at one instant. Does the profile end up twice as wide?

**A.** No, for two reasons: \(h\) falls towards one in the tail, and even a doubled diffusivity would double the growth of the variance, not the width. Let the peak be at \(x=0\) and let \(N=\int C\,dx\) be the dose. Particle conservation, \(\partial C/\partial t=-\partial J/\partial x\), and an integration by parts give

\[
\frac{d}{dt}\int x^2C\,dx=2\int xJ\,dx=-4D\int x\frac{dn}{dx}\,dx
=4D\int(n-n_i)\,dx .
\]

The last step uses \(dn/dx=d(n-n_i)/dx\), so that the boundary term vanishes far away. Without the field the same quantity is \(2DN\). The ratio of the growth rates is therefore \(2\int(n-n_i)\,dx/N\). Since \(2n_i<S<C+2n_i\), \(n-n_i\) lies between \(C/2\) and \(C\), and the ratio lies between one and two.

Now anneal the example for 1800 s, with \(D\) held constant and the surface ignored. The distances are measured from the peak:

| Case | Peak (10¹⁹ cm⁻³) | To 10¹⁹ cm⁻³ | To 10¹⁸ cm⁻³ |
|---|---:|---:|---:|
| Before anneal | 10.0 | 107 nm | 152 nm |
| No field | 6.4 | 151 nm | 225 nm |
| With \(h\) | 5.2 | 174 nm | 245 nm |

The variance grows 1.63 times as much with the field as without it. The field moves the \(10^{19}\) cm⁻³ point outward by a further 23 nm, and lowers the final peak by about 19% relative to the case without a field.

**Q.** The last row of the table rests on neutrality. What if you solve Poisson's equation instead?

**A.** For this anneal, replacing the neutral field by the Poisson field at every time step changes none of the table's digits. For the initial Gaussian, the largest absolute error that neutrality makes in \(h\), within four standard deviations of the peak, is 0.0019 at \(\sigma=50\) nm and 0.0005 at 100 nm. Doubling the width cuts the error by four, as \((\lambda/w)^2\) predicts. At \(\sigma=5\) nm the error is 0.10. The intrinsic Debye length, \(\sqrt{\varepsilon V_T/(2qn_i)}=1.88\) nm, is then no longer small beside the profile, and the local formula loses accuracy.

**Q.** How far would a real phosphorus implant depart from this?

**A.** The values of \(n_i\) and \(D\) are typical in order of magnitude, but a constant \(D\) is not realistic at this doping. Suppose, roughly, that 92%, 6% and 2% of the intrinsic diffusivity come from pairs with \(j=0\), 1 and 2. At the initial peak \(n/n_i\approx10.1\), so \(D(n)\) is \(0.92+0.06\times10.1+0.02\times10.1^2\approx3.6\) times its intrinsic value. The \(10^{19}\) cm⁻³ point then moves from 174 to 188 nm. These figures depend on the round value of \(n_i\). With \(n_i=7\times10^{18}\) cm⁻³, closer to silicon at 1000 °C, the last row of the table reads 176 and 249 nm, the variance ratio is 1.71, and the factor 3.6 becomes about 5.9. Implantation damage also leaves excess interstitials. If they raised \(D\) a hundredfold for 5 s, an assumed rough case, they would add \(99\times5/1800\approx28\%\) to the product of diffusivity and time. The surface can be ignored if it lies 300 nm from the peak: about \(10^{-4}\) of the dose would pass that distance in the constant-\(D\) calculation with \(h\). A single phosphorus implant with a spread of 50 nm normally peaks much closer to the surface, which then reshapes the near side of the profile. Dopant clustering is left out and has not been sized. So is the failure of uniform neutral defects: at high phosphorus concentration the moving pairs carry interstitials into the tail and distort the profile into a kink and tail.

**Q.** Those change \(D\) or the boundary. Does anything at \(10^{20}\) cm⁻³ attack \(h\) itself?

**A.** Yes. The electrons are no longer dilute: with a rough density-of-states mass of 1.1 electron masses, \(n\) is 0.4 of the effective density of states \(N_c\). Under Fermi–Dirac statistics the potential must rise faster to hold the same electrons, and \(h\) at the peak goes from 1.98 to 2.12. So two is a ceiling of the Boltzmann model and not a general bound.

Heavy doping also lowers the conduction-band edge by some energy \(\Delta\), which attracts electrons without any electric field. In the Boltzmann law \(\ln(n/n_i)\) then becomes \(\varphi+\Delta/kT\), with \(n_i\) the undoped value. Where holes are negligible and \(n\approx C\), the field factor therefore changes by \(-(C/kT)\,d\Delta/dC\). For an assumed \(\Delta\propto C^{1/3}\), equal to 0.05 eV at the peak, this is \(-0.05/(3\times0.1097)\approx-0.15\), with \(kT\) in eV. This counts only the change in the field. If the band edge depends on \(C\), the donors also feel a reciprocal force, which is left out here. The two corrections have opposite signs and similar sizes, but the second is rough and incomplete, so their near cancellation should not be relied upon.

**Q.** And full ionization? At such a density I would expect many donors to hold their electrons.

**A.** Suppose each donor kept an isolated level 0.045 eV deep, with two spin states. The ratio of neutral to ionized donors would be \(2(n/N_c)e^{0.045/0.1097}\). With the \(n\) of full ionization this is about 1.2, or 55% neutral, which contradicts the full ionization it started from. If only a share \(f\) is ionized, \(n\approx fC\) is lower, and \((1-f)/f\approx1.2f\) gives \(f\approx0.59\), so about 40% would be neutral. This counts one level only. With the valley-split 1s states of phosphorus in silicon, about 0.033 eV deep and populated at this temperature, the isolated-level share rises to roughly 70%. But the carriers screen the donor's attraction. In a statically screened Coulomb potential the last bound state disappears when the screening length falls below 0.84 donor Bohr radii. That is 1.15 nm here, for a hydrogen-like radius of 1.37 nm. The Debye length at the peak is 0.83 nm, so this model has no bound state there. That supports full ionization but does not prove it: a sphere of that radius holds only about 0.25 electrons, whereas Debye screening assumes many.

Down the flank screening is weaker, and the argument fails once the Debye length, which grows towards 1.88 nm, exceeds 1.15 nm. That happens below about \(5\times10^{19}\) cm⁻³, 59 nm from the initial peak, a range that holds a quarter of the dose before the anneal and three quarters after it. Full ionization therefore remains an assumption of the derivation. The numerical output lists the inputs and results behind these estimates.

## Calculated quantities

```
T = 1273.15 K, kT/q = 0.1097 V
ni = 1.0e+19 cm^-3, D = 1.0e-14 cm^2/s (rough)
peak = 1.0e+20 cm^-3, sigma = 50 nm, time = 1800 s
relative permittivity = 11.7
intrinsic Debye length = 1.88 nm
C/ni =   0.1: h from neutrality = 1.0499
C/ni =   1.0: h from neutrality = 1.4472
C/ni =  10.0: h from neutrality = 1.9806
C/ni = 100.0: h from neutrality = 1.9998
h = 1.5 at C/ni = 1.1547
h at C/ni = 10, donors as fast as carriers = 1.0000
-- point 50 nm from the peak, before anneal --
C = 6.065e+19 cm^-3, n = 6.226e+19 cm^-3
dC/dx = -1.213e+25 cm^-4
field: neutral 20.84, Poisson 20.84 kV/cm
diffusion flux = 1.213e+11 cm^-2 s^-1
drift flux = 1.152e+11 cm^-2 s^-1
total flux = 2.365e+11 cm^-2 s^-1
h: formula 1.9497, Poisson 1.9499
-- largest error of h from assuming neutrality --
sigma 100 nm: 0.00047; 50 nm: 0.00188; 5 nm: 0.102
-- after anneal: peak (cm^-3), distance (nm) to 1e19 and 1e18 cm^-3 --
before anneal  9.998e+19   107.3   151.7
no field       6.401e+19   150.5   225.3
with h         5.211e+19   173.8   244.8
Poisson field  5.211e+19   173.8   244.8
h and D(n)     4.479e+19   188.3   255.2
variance growth with h / without field = 1.629
-- neglected effects, at the initial peak unless stated --
h: Boltzmann 1.9806, Fermi-Dirac 2.1187
Nc = 2.53e+20 cm^-3 (mass 1.1 m_e, rough), n/Nc = 0.399
change of h by band-edge shift of 0.05 eV (rough) = -0.152
neutral share if levels (0.045 eV) stay isolated = 0.55
donor Bohr radius = 1.37 nm
bound level lost below screening length 0.840 Bohr radii
that is 1.15 nm; Debye length at peak 0.83 nm
D shares for j = 0, 1, 2 (rough): (0.92, 0.06, 0.02)
D(n)/D(ni) = 3.57
interstitial excess 100x for 5 s (rough):
  added D*time / (D*anneal time) = 0.275
dose share past a surface 300 nm away, with h = 9.6e-05
donor/electron diffusivity (mobility 50 cm^2/Vs) = 1.8e-15
flank field energy per 0.235 nm jump / kT = 0.0045
```
